# A Monotone Implicit Time Step for Linear-Parabolic Silicide Growth: a numerical check

```python
"""
Implicit time step for linear-parabolic silicide growth, (A + 2x) dx/dt = B.

Result under test: with A, B taken at the middle of a step of length h, the
implicit midpoint rule has one positive increment d, the positive root of
    d^2 + (A + 2 x0) d - h B = 0,
so thickness x never decreases; the step is exact at constant temperature,
contractive, and of second order for piecewise smooth temperature histories
whose jumps, if any, lie on step boundaries.

x thickness (nm), t time (s), T temperature (K), B parabolic coefficient
(nm^2/s), k linear coefficient (nm/s), A = B/k (nm).
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erf

KB = constants.k / constants.e          # eV/K
T_REF, B_REF, K_REF = 573.0, 20.0, 1.0  # K, nm^2/s, nm/s
E_B, E_K = 1.5, 1.2                     # activation energies, eV
BREAK_T = np.array([0.0, 40.0, 100.0, 120.0, 140.0, 200.0])
BREAK_TEMP = np.array([473.0, 573.0, 573.0, 613.0, 573.0, 473.0])
T_END = BREAK_T[-1]


def coefficients(temp):
    inv = (1.0 / T_REF - 1.0 / temp) / KB
    b = B_REF * np.exp(E_B * inv)
    k = K_REF * np.exp(E_K * inv)
    return b / k, b


def history(t):
    return np.interp(t, BREAK_T, BREAK_TEMP)


def rate(a, b, x):
    return b / (a + 2.0 * x)


def increment(x0, a, b, h):
    s = a + 2.0 * x0
    return 2.0 * h * b / (s + np.sqrt(s * s + 4.0 * h * b))


def march(h, temp=history, x0=0.0, t_end=T_END, rule="midpoint", b_scale=1.0):
    """b_scale multiplies B at fixed k, hence A as well."""
    n = int(round(t_end / h))
    xs = [x0]
    for i in range(n):
        x = xs[-1]
        where = {"midpoint": 0.5, "forward": 0.0, "backward": 1.0}[rule]
        a, b = coefficients(temp((i + where) * h))
        a, b = a * b_scale, b * b_scale
        if rule == "midpoint":
            d = increment(x, a, b, h)
        elif rule == "forward":
            d = h * rate(a, b, x)
        else:
            s = a + 2.0 * x
            d = 2.0 * h * b / (s + np.sqrt(s * s + 8.0 * h * b))
        xs.append(x + d)
    return np.array(xs)


def integrate(x0, t0, t1, temp):
    """Accurate solution of the differential equation on a smooth interval."""
    def slope(t, y):
        a, b = coefficients(temp(t))
        return [rate(a, b, y[0])]
    sol = solve_ivp(slope, (t0, t1), [x0], method="DOP853",
                    rtol=1e-13, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


rng = np.random.default_rng(7)

# Rate law from a discretized steady diffusion problem with a reacting end
D, kappa, c0, N_metal, x_layer, n = 3.0, 0.7, 0.2, 5.0, 4.0, 41
dx = x_layer / (n - 1)
M, rhs = np.zeros((n, n)), np.zeros(n)
M[0, 0], rhs[0] = 1.0, c0
for i in range(1, n - 1):
    M[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
M[-1, -2:] = [-D / dx, D / dx + kappa]
growth = kappa * np.linalg.solve(M, rhs)[-1] / N_metal
assert abs(growth / rate(2*D/kappa, 2*D*c0/N_metal, x_layer) - 1) < 1e-9

# Root formula against a bracketed solution of the midpoint rule itself
for _ in range(200):
    a, b, h, x0 = 10.0 ** rng.uniform(-2, 3, 4)
    top = 1.01 * np.sqrt(h * b)
    d_num = brentq(lambda d: d - h * rate(a, b, x0 + d / 2), 0.0, top,
                   xtol=1e-30, rtol=1e-13, maxiter=500)
    d = increment(x0, a, b, h)
    assert abs(d / d_num - 1) < 1e-9
    assert 0 < d <= min(h * b / (a + 2*x0), np.sqrt(h * b)) * (1 + 1e-12)
    other = [r for r in np.roots([1.0, a + 2*x0, -h*b]) if r < 0]
    assert len(other) == 1
    assert x0 + other[0] <= -(a + x0) * (1 - 1e-9)

# Monotone growth for a random, discontinuous history with random steps
x = 0.0
for _ in range(3000):
    a, b = coefficients(rng.uniform(250.0, 1000.0))
    d = increment(x, a, b, 10.0 ** rng.uniform(-6, 3))
    assert d > 0 and x + d >= x
    x += d
a, b = coefficients(300.0)
d_tiny = increment(50.0, a, b, 1e-6)
assert d_tiny > 0 and 50.0 + d_tiny == 50.0

# Cancellation in the textbook root, judged at 50 digits
a, b = coefficients(400.0)
s, hb = a + 100.0, 1e-3 * b
mp.mp.dps = 50
d_mp = (-mp.mpf(s) + mp.sqrt(mp.mpf(s)**2 + 4*mp.mpf(hb))) / 2
err_stable = float(abs(increment(50.0, a, b, 1e-3) / d_mp - 1))
err_naive = float(abs((-s + np.sqrt(s*s + 4*hb)) / 2 / d_mp - 1))
assert err_stable < 1e-14 and err_naive > 1e-9

# One long isothermal step is exact
a, b = coefficients(590.0)
x_iso = 3.0 + increment(3.0, a, b, 500.0)
assert abs(x_iso / integrate(3.0, 0.0, 500.0, lambda t: 590.0) - 1) < 1e-9

# Leading local defect on a smooth history
def wave(t):
    return 573.0 + 30.0 * np.sin(2 * np.pi * t / 100.0)

h, t0, x0 = 1.0, 90.0, 30.0
tm, q = t0 + h / 2, 0.05
x_mid = integrate(x0, t0, tm, wave)
x_end = integrate(x_mid, tm, t0 + h, wave)
am, bm = coefficients(wave(tm))
ap, bp = coefficients(wave(tm + q))
an, bn = coefficients(wave(tm - q))
a1, b1 = (ap - an) / (2*q), (bp - bn) / (2*q)
a2, b2 = (ap - 2*am + an) / q**2, (bp - 2*bm + bn) / q**2
v = rate(am, bm, x_mid)
acc = (b1 - (a1 + 2*v) * v) / (am + 2*x_mid)
x_num = x0 + increment(x0, am, bm, h)
defect = (x_end - x_num) * (am + x_end + x_num)
defect_formula = h**3 * (b2 - a2*v - 2*a1*acc) / 24
assert abs(defect / defect_formula - 1) < 5e-3

# Reference for the worked history; all kinks lie on the 10 s grid
ref = [0.0]
for i in range(20):
    ref.append(integrate(ref[-1], 10.0*i, 10.0*(i + 1), history))
ref = np.array(ref)

# Second order, and global error bounded by the sum of local errors
steps = [20.0, 10.0, 5.0, 2.5, 1.25]
errors = [march(h)[-1] - ref[-1] for h in steps]
assert 3.8 < errors[-2] / errors[-1] < 4.2
x10 = march(10.0)
assert np.all(np.diff(x10) > 0)
local = []
for i in range(20):
    a, b = coefficients(history(10.0*i + 5.0))
    local.append(abs(ref[i+1] - ref[i] - increment(ref[i], a, b, 10.0)))
assert np.all(np.abs(x10[1:] - ref[1:]) <= np.cumsum(local) + 1e-9)

# Contraction of two solutions
gap = march(10.0, x0=5.0) - x10
assert np.all(gap > 0) and np.all(np.diff(gap) <= 1e-12)

# With a temperature jump inside a step, first order is only an upper bound:
# the error follows the distance from the jump to the nearest step boundary.
# The ratio near 2 arises here because the jump lies at 1/3, then 2/3 of a step
t_jump = 100.0 / 3.0
def jump(t):
    return 573.0 if t < t_jump else 600.0
x_jump = integrate(0.0, 0.0, t_jump, lambda t: 573.0)
x_jump = integrate(x_jump, t_jump, 60.0, lambda t: 600.0)
jump_err = [abs(march(h, jump, t_end=60.0)[-1] - x_jump)
            for h in (0.625, 0.3125)]
jump_ratio = jump_err[0] / jump_err[1]
assert 1.9 < jump_ratio < 2.1

# Step-size guide on a 10 K linear ramp segment about 573 K
u = E_B * 10.0 / (KB * T_REF**2)
mean_b = quad(lambda T: coefficients(T)[1], 568.0, 578.0)[0] / 10.0
ramp_error = mean_b / B_REF - 1
assert abs(ramp_error / (u*u/24) - 1) < 0.1

# Two faulty shortcuts that lose monotonicity
def positive_thickness(a, c):
    return 2*c / (a + np.sqrt(a*a + 4*c))
short = []
for t in (140.0, 200.0):
    a, b = coefficients(history(t))
    short.append(positive_thickness(a, b * t))
assert short[1] < short[0]
a_old, _ = coefficients(473.0)
a_new, _ = coefficients(498.0)
_, b_mid = coefficients(485.5)
x_bad = positive_thickness(a_new, 50.0**2 + a_old*50.0 + 10.0*b_mid)
assert x_bad < 50.0

# Neglected effects, sized with rough material data
H = 0.25
x_fine = march(H)[-1]
film = 50.0                              # nickel thickness, nm
v_ni, v_ni2si = 6.59, 19.7               # molar volumes, cm^3/mol
ni_used = x_fine * 2 * v_ni / v_ni2si
assert ni_used < film
hot = march(H, lambda t: history(t) + 5.0)[-1] - x_fine
start = march(H, x0=2.0)[-1] - x_fine
grains = march(H, b_scale=0.8)[-1] - x_fine
wafer, heat_cap, conduct = 0.0725, 2.0, 0.6   # cm, J/(cm^3 K), W/(cm K)
self_heat = 140e3 * x_fine*1e-7 / v_ni2si / (heat_cap * wafer)
max_ramp = np.max(np.abs(np.diff(BREAK_TEMP) / np.diff(BREAK_T)))
lag = max_ramp * wafer**2 * heat_cap / (2 * conduct)
width = 0.01
lam = brentq(lambda z: np.sqrt(np.pi)*z*np.exp(z*z)*erf(z) - width, 1e-6, 1)
steady_error = 1 - 2 * lam**2 / width
mid_times = np.arange(H/2, T_END, H)
int_b = H * np.sum(coefficients(history(mid_times))[1])
second_phase = np.sqrt(0.1 * int_b)

print(f"B, k at {T_REF:.0f} K: {B_REF:.1f} nm^2/s, {K_REF:.1f} nm/s")
print(f"activation energies of B, k: {E_B:.1f}, {E_K:.1f} eV")
print("break times (s):", *[f"{t:.0f}" for t in BREAK_T])
print("temperatures there (K):", *[f"{t:.0f}" for t in BREAK_TEMP])
for T in (473.0, 573.0, 613.0):
    a, b = coefficients(T)
    print(f"T={T:.0f} K: A={a:.3f} nm, B={b:.4f} nm^2/s, k={b/a:.5f} nm/s")
a, b = coefficients(history(105.0))
s = a + 2*x10[10]
print(f"step 100-110 s: T_mid={history(105.0):.1f} K, x0={x10[10]:.4f} nm")
print(f"  A={a:.4f} nm, B={b:.4f} nm^2/s, s={s:.4f} nm")
print(f"  sqrt(s^2+4hB)={np.sqrt(s*s+40*b):.4f} nm")
print(f"  d={increment(x10[10], a, b, 10.0):.4f} nm, x1={x10[11]:.4f} nm")
print("t (s), T (K), x with h=10 s (nm), accurate x (nm)")
for i in range(0, 21, 2):
    print(f"{10*i:4d} {history(10.0*i):6.1f} {x10[i]:9.4f} {ref[i]:9.4f}")
for h, e in zip(steps, errors):
    print(f"midpoint h={h:.2f} s: final error {e:.5f} nm")
print(f"error ratio on last halving: {errors[-2]/errors[-1]:.3f}")
for rule in ("forward", "backward"):
    e = march(10.0, rule=rule)[-1] - ref[-1]
    print(f"{rule} Euler h=10 s: final error {e:.4f} nm")
print(f"sum of local errors, h=10 s: {sum(local):.4f} nm")
print(f"start gap 5 nm becomes {gap[-1]:.4f} nm (h=10 s)")
print(f"local defect, formula: {defect:.4e}, {defect_formula:.4e} nm^2")
print(f"error ratio with jump inside a step: {jump_ratio:.3f}")
print(f"10 K per step: u={u:.4f}, u^2/24={u*u/24:.5f}, true {ramp_error:.5f}")
print(f"relative root error: stable {err_stable:.1e}, naive {err_naive:.1e}")
print(f"total-time shortcut: {short[0]:.2f} nm at 140 s, "
      f"{short[1]:.2f} nm at 200 s")
print(f"dropped x dA/dt, 473 to 498 K in 10 s: 50 nm -> {x_bad:.3f} nm")
print(f"nickel used: {ni_used:.1f} nm of {film:.0f} nm")
print(f"temperature +5 K: {hot:+.2f} nm")
print(f"initial layer 2 nm: {start:+.2f} nm")
print(f"B lower by 20 % at fixed k: {grains:+.2f} nm")
print(f"reaction heat, adiabatic: {self_heat:.2f} K = "
      f"{self_heat*hot/5:.2f} nm")
print(f"thermal lag across wafer, far side insulated: {lag:.3f} K")
print(f"isothermal diffusion-limited steady-flux error of B, 1 % width: {100*steady_error:.2f} %")
print(f"second phase with 0.1 B from start, diffusion only: {second_phase:.1f} nm")
print("finished without a failed check")
```

It prints:

```
B, k at 573 K: 20.0 nm^2/s, 1.0 nm/s
activation energies of B, k: 1.5, 1.2 eV
break times (s): 0 40 100 120 140 200
temperatures there (K): 473 573 573 613 573 473
T=473 K: A=5.536 nm, B=0.0325 nm^2/s, k=0.00587 nm/s
T=573 K: A=20.000 nm, B=20.0000 nm^2/s, k=1.00000 nm/s
T=613 K: A=29.731 nm, B=145.1844 nm^2/s, k=4.88328 nm/s
step 100-110 s: T_mid=583.0 K, x0=28.1867 nm
  A=22.1968 nm, B=33.6765 nm^2/s, s=78.5701 nm
  sqrt(s^2+4hB)=86.7198 nm
  d=4.0748 nm, x1=32.2615 nm
t (s), T (K), x with h=10 s (nm), accurate x (nm)
   0  473.0    0.0000    0.0000
  20  523.0    0.5973    0.6408
  40  573.0    6.0693    6.3670
  60  573.0   15.6559   15.8433
  80  573.0   22.5303   22.6784
 100  573.0   28.1867   28.3129
 120  613.0   41.2738   41.7547
 140  573.0   51.7397   52.4615
 160  539.7   53.1928   53.9427
 180  506.3   53.4028   54.1586
 200  473.0   53.4262   54.1829
midpoint h=20.00 s: final error -2.91080 nm
midpoint h=10.00 s: final error -0.75677 nm
midpoint h=5.00 s: final error -0.19104 nm
midpoint h=2.50 s: final error -0.04788 nm
midpoint h=1.25 s: final error -0.01198 nm
error ratio on last halving: 3.998
forward Euler h=10 s: final error 4.2816 nm
backward Euler h=10 s: final error -0.7855 nm
sum of local errors, h=10 s: 1.1312 nm
start gap 5 nm becomes 0.9266 nm (h=10 s)
local defect, formula: 3.3599e-03, 3.3596e-03 nm^2
error ratio with jump inside a step: 1.997
10 K per step: u=0.5302, u^2/24=0.01171, true 0.01097
relative root error: stable 1.0e-17, naive 3.4e-06
total-time shortcut: 43.85 nm at 140 s, 1.00 nm at 200 s
dropped x dA/dt, 473 to 498 K in 10 s: 50 nm -> 48.850 nm
nickel used: 36.2 nm of 50 nm
temperature +5 K: +8.03 nm
initial layer 2 nm: +0.31 nm
B lower by 20 % at fixed k: -4.83 nm
reaction heat, adiabatic: 0.27 K = 0.43 nm
thermal lag across wafer, far side insulated: 0.022 K
isothermal diffusion-limited steady-flux error of B, 1 % width: 0.33 %
second phase with 0.1 B from start, diffusion only: 20.3 nm
finished without a failed check
```
